\section*{Quantum capacitance of graphene with Gaussian Dirac-point fluctuations}

\section*{The system}

A graphene sheet is the channel of a gated device. Charged impurities in its surroundings make the energy of the Dirac point vary from place to place. Let $u$ be the local Dirac-point energy measured from its area average. Over the sheet $u$ has the Gaussian distribution
\begin{equation}
p(u)=\frac{1}{s\sqrt{2\pi}}\,e^{-u^2/2s^2},\qquad s=0.050\ \text{eV}.
\end{equation}
The Fermi level $\mu$ is measured from the average Dirac point, so the local Fermi energy is $\varepsilon=\mu-u$. Average neutrality means $\mu=0$. The bands are cones of velocity $v=1.0\times10^{6}$ m/s, with twofold spin and twofold valley degeneracy.

Three assumptions hold unless a part says otherwise. The temperature is zero. The potential is smooth enough for each small region to have the density of states of a uniform sheet at its own $\varepsilon$. The gate shifts all local Dirac points by the same amount, so that $p(u)$ does not depend on $\mu$; the fluctuations are then called rigid.

The algebra uses Hartree atomic units, $\hbar=e=1$. For numbers in eV and angstrom, $v$ is replaced by $\hbar v=6.582$ eV\,\AA.

\section*{Part (a): the uniform sheet}

\textbf{Question.} Find the net carrier density $n(\varepsilon)$, electrons minus holes, and the density of states $D(\varepsilon)$ of a uniform sheet.

\textbf{Answer.} For $\varepsilon>0$ the upper cone is filled up to $k=\varepsilon/v$. Each state of given spin and valley occupies an area $(2\pi)^2$ of wavevector space per unit area of sheet. With four spin and valley species,
\begin{equation}
n=4\,\frac{\pi k^2}{(2\pi)^2}=\frac{k^2}{\pi}=\frac{\varepsilon^2}{\pi v^2}.
\end{equation}
For $\varepsilon<0$ the lower cone is empty down to $\varepsilon$. The same count gives the hole density, which enters with a minus sign. Both cases are contained in
\begin{equation}
n(\varepsilon)=\frac{\varepsilon|\varepsilon|}{\pi v^2},\qquad
D(\varepsilon)=\frac{dn}{d\varepsilon}=\frac{2|\varepsilon|}{\pi v^2}.
\label{eq:dos}
\end{equation}
The derivative exists at $\varepsilon=0$ too, where it vanishes.

The degeneracy and the straight bands can be tested on the nearest-neighbour honeycomb lattice. A bond of 1.42 \AA\ and a hopping of 3.090 eV give the stated velocity. The number of states between zero and 0.15 eV, counted on a wavevector mesh, is 1.0007 times the cone value. The last digit is limited by the mesh; the converged ratio is 1.0004. This model has no electron--hole asymmetry; a second-neighbour hopping of about 0.3 eV changes the count at 0.15 eV by about 1\%, with opposite signs for electrons and holes. Band curvature is unimportant here at that level.

\section*{Part (b): the average}

\textbf{Question.} Define the quantum capacitance per area of the fluctuating sheet and evaluate it for arbitrary $\mu$. Give its behaviour for $|\mu|\gg s$ and for $|\mu|\ll s$.

\textbf{Answer.} Moving the Fermi level by $d\mu$ relative to the bands takes a voltage $d\mu/e$ and stores a charge of magnitude $e\,d\langle n\rangle$. The differential capacitance is therefore $e^2\,d\langle n\rangle/d\mu$, or in atomic units
\begin{equation}
C(\mu)=\frac{d}{d\mu}\int_{-\infty}^{\infty}p(u)\,n(\mu-u)\,du
=\int_{-\infty}^{\infty}p(u)\,D(\mu-u)\,du .
\end{equation}
The derivative acts on $n$ alone because $p$ is independent of $\mu$. It may be taken inside the integral because $n$ has a continuous derivative that grows only linearly, while $p$ falls off as a Gaussian. With Eq.~(\ref{eq:dos}),
\begin{equation}
C(\mu)=\frac{2}{\pi v^2}M(\mu),\qquad M(\mu)=\int_{-\infty}^{\infty}p(u)\,|\mu-u|\,du .
\end{equation}
Split the integral at $u=\mu$, where the modulus changes sign:
\begin{align}
M&=\int_{-\infty}^{\mu}(\mu-u)\,p\,du+\int_{\mu}^{\infty}(u-\mu)\,p\,du\nonumber\\
&=\mu\left[\int_{-\infty}^{\mu}p\,du-\int_{\mu}^{\infty}p\,du\right]
-\int_{-\infty}^{\mu}u\,p\,du+\int_{\mu}^{\infty}u\,p\,du .
\end{align}
Since $p$ is even, the bracket equals $\int_{-\mu}^{\mu}p\,du=\mathrm{erf}(\mu/s\sqrt2)$. For the other two integrals use $p'=-up/s^2$, that is, $up=-s^2p'$:
\begin{equation}
-\int_{-\infty}^{\mu}u\,p\,du=s^2p(\mu),\qquad
\int_{\mu}^{\infty}u\,p\,du=s^2p(\mu).
\end{equation}
Their sum is $2s^2p(\mu)=s\sqrt{2/\pi}\,e^{-\mu^2/2s^2}$. Hence
\begin{equation}
C(\mu)=\frac{2}{\pi v^2}\left[s\sqrt{\frac{2}{\pi}}\,e^{-\mu^2/2s^2}
+\mu\,\mathrm{erf}\!\left(\frac{\mu}{s\sqrt2}\right)\right].
\label{eq:C}
\end{equation}

For $|\mu|\gg s$ the exponential vanishes and the error function tends to the sign of $\mu$. Then $M\to|\mu|$, the result of the uniform sheet. For small $\mu$, note that $M'(\mu)=\mathrm{erf}(\mu/s\sqrt2)$ and $M''(\mu)=2p(\mu)$. Therefore
\begin{equation}
M(\mu)\simeq M(0)+p(0)\mu^2=s\sqrt{\frac2\pi}\left(1+\frac{\mu^2}{2s^2}\right).
\label{eq:small}
\end{equation}
The sharp minimum of the uniform sheet, where the capacitance is zero, has become a rounded minimum with a nonzero capacitance.

\section*{Part (c): numbers}

\textbf{Question.} Evaluate the capacitance at average neutrality and at $\mu=0.070$ eV, in $\mu$F/cm$^2$. What error results at neutrality if $s$ is used for the typical local energy?

\textbf{Answer.} At $\mu=0$, Eq.~(\ref{eq:C}) becomes
\begin{equation}
C(0)=\frac{2}{\pi v^2}\,s\sqrt{\frac2\pi}=\left(\frac2\pi\right)^{3/2}\frac{s}{v^2}.
\label{eq:C0}
\end{equation}
The mean modulus of $u$ is $0.050\sqrt{2/\pi}=0.03989$ eV, and the averaged density of states is
\begin{equation}
\langle D\rangle=\frac{2\times0.03989}{\pi\,(6.582)^2}
=5.862\times10^{-4}\ \text{eV}^{-1}\,\text{\AA}^{-2}.
\end{equation}
One state per eV and \AA$^2$, multiplied by $e^2$, is $1.602\times10^{-19}$ C/V on $10^{-16}$ cm$^2$, or 1602 $\mu$F/cm$^2$. Thus
\begin{equation}
C(0)=5.862\times10^{-4}\times1602=0.94\ \mu\text{F/cm}^2 .
\end{equation}

At $\mu=0.070$ eV, $\mu/s=1.4$. The exponential is 0.375 and the error function is 0.838, so $M=0.0150+0.0587=0.0737$ eV and $C=1.73$ $\mu$F/cm$^2$. Here $M$ is only about 5\% above $|\mu|$, so the sheet is already close to the uniform limit.

Both values were tested by averaging the charge $n(\mu-u)$ numerically and differentiating the result by finite differences. This gave 0.9392 and 1.7343 $\mu$F/cm$^2$, equal to the formula in all printed digits.

Using $s$ in place of $\langle|u|\rangle$ gives 1.18 $\mu$F/cm$^2$, too large by the factor $\sqrt{\pi/2}=1.25$. The density of states is linear in $|\varepsilon|$, so its average needs the mean modulus and not the root mean square.

\section*{Part (d): charge at neutrality}

\textbf{Question.} Find the area-averaged electron and hole densities at $\mu=0$. Explain how a sheet with no net charge can have a nonzero capacitance.

\textbf{Answer.} Electrons occupy the regions with $u<0$, where $\varepsilon=-u>0$. By symmetry these regions supply half of $\langle u^2\rangle=s^2$:
\begin{equation}
\langle n_e\rangle=\frac{1}{\pi v^2}\int_{-\infty}^{0}u^2p(u)\,du=\frac{s^2}{2\pi v^2}.
\end{equation}
The regions with $u>0$ give the same density of holes. Numerically each is $0.0025/(2\pi\times43.32)=9.18\times10^{-6}$ \AA$^{-2}$, or $9.2\times10^{10}$ cm$^{-2}$.

The net density is the difference of the two and vanishes. Capacitance measures a change of charge. Raising $\mu$ adds electrons to the electron puddles and removes holes from the hole puddles, and both changes increase $n$. The two kinds of puddle contribute equally to $C(0)$.

\section*{Part (e): temperature}

\textbf{Question.} Generalize the result to temperature $T$, writing $\tau=k_BT$. Find the leading correction at neutrality for $\tau\ll s$ and assess the zero-temperature value for use at 300 K.

\textbf{Answer.} Let $f(E)=[e^{(E-\varepsilon)/\tau}+1]^{-1}$. In a uniform region the derivative of the density with respect to $\varepsilon$ is $\int D(E)(-f')\,dE$, so $|\varepsilon|$ is replaced by
\begin{equation}
L(\varepsilon)=\int_{-\infty}^{\infty}|E|\,(-f')\,dE
=\int_0^\infty f\,dE+\int_{-\infty}^0(1-f)\,dE ,
\end{equation}
after integration by parts on each side of zero; the boundary terms vanish. The two integrals are $\tau\ln(1+e^{\varepsilon/\tau})$ and $\tau\ln(1+e^{-\varepsilon/\tau})$. The product of their arguments is $2+2\cosh(\varepsilon/\tau)=4\cosh^2(\varepsilon/2\tau)$, so
\begin{equation}
L(\varepsilon)=2\tau\ln\!\left[2\cosh\frac{\varepsilon}{2\tau}\right].
\end{equation}

For the correction, put $E=\varepsilon+x$. Then $-f'$ becomes the even weight $w(x)=1/[4\tau\cosh^2(x/2\tau)]$. Averaging over $u$ first turns $|\mu-u+x|$ into $M(\mu+x)$, so at neutrality $M(0)$ is replaced by $\int w(x)M(x)\,dx$. The second moment of $w$ follows by parts and by expanding the Fermi function in powers of $e^{-x/\tau}$:
\begin{equation}
\int_{-\infty}^{\infty}x^2w\,dx=4\int_0^\infty\frac{x\,dx}{e^{x/\tau}+1}
=4\tau^2\sum_{m=1}^{\infty}\frac{(-1)^{m+1}}{m^2}=\frac{\pi^2\tau^2}{3}.
\end{equation}
With Eq.~(\ref{eq:small}),
\begin{equation}
\frac{C_T(0)}{C(0)}\simeq1+\frac{1}{2s^2}\,\frac{\pi^2\tau^2}{3}
=1+\frac{\pi^2}{6}\left(\frac{\tau}{s}\right)^2 .
\end{equation}
At 30 K this predicts a rise of 0.4397\%; numerical integration of the full expression gives 0.4384\%.

At 300 K, $\tau=0.0259$ eV is about half of $s$, and the leading term would give 44\%. The full average gives 1.28 $\mu$F/cm$^2$, a rise of 36\% over the zero-temperature value. At 77 K it gives 0.97 $\mu$F/cm$^2$, a rise of 3\%. The value 0.94 $\mu$F/cm$^2$ thus needs little thermal correction at liquid-nitrogen temperature but a large one at room temperature; other corrections are discussed in part (g).

In the opposite limit, $s\to0$, the sheet keeps $L(0)=2\tau\ln2$. At 300 K this is 0.0358 eV, nearly as large as $\langle|u|\rangle$, and corresponds to 0.84 $\mu$F/cm$^2$. Disorder and temperature do not simply add: the sum of the two separate values would be 1.78 $\mu$F/cm$^2$.

\section*{Part (f): the gate insulator}

\textbf{Question.} The gate insulator is 10 nm thick with relative permittivity 15. At zero temperature and $\mu=0$, find the total capacitance for rigid fluctuations. Compare it with a sheet whose regions respond as independent vertical capacitors.

\textbf{Answer.} The insulator has $C_i=15\,\epsilon_0/(10\ \text{nm})=1.328$ $\mu$F/cm$^2$. A gate-voltage step is shared between the insulator and the shift of $\mu$. For rigid fluctuations that shift is common to all regions, and the averaged charge obeys the series rule:
\begin{equation}
C_{\rm tot}=\frac{C_iC(0)}{C_i+C(0)}=\frac{1.328\times0.939}{2.267}=0.55\ \mu\text{F/cm}^2 .
\end{equation}
If each region responds alone, the shift differs from place to place. The series rule $g(c)=C_ic/(C_i+c)$ then applies to each local value $c=D(-u)$, and $g$ is averaged afterwards. Its derivatives are
\begin{equation}
g'(c)=\frac{C_i^2}{(C_i+c)^2},\qquad g''(c)=-\frac{2C_i^2}{(C_i+c)^3}<0 .
\end{equation}
A function with negative second derivative lies below its tangent at $c=\langle c\rangle$. Averaging that inequality gives $\langle g(c)\rangle<g(\langle c\rangle)$. Numerically the average is 0.48 $\mu$F/cm$^2$, 13\% below the rigid value. Regions near their Dirac point take up most of their voltage step as a shift of $\mu$ and collect little charge.

Independent columns require puddles much wider than the insulator is thick. For puddles about 10 nm across neither description is justified in advance, and the lateral electrostatics must be solved.

\section*{Part (g): validity}

\textbf{Question.} Which parameter controls the local approximation? Discuss how far the value in part (c) can be applied to a real device.

\textbf{Answer.} A typical carrier has $|\varepsilon|\sim s$ and hence a reduced wavelength $1/k\sim v/s$. This must be short compared with the correlation length $\xi$ of the potential, so the condition is $v/(s\xi)\ll1$. The parameter is 0.66 for $\xi=20$ nm and 1.3 for $\xi=10$ nm, so neither case satisfies it well.

The error was measured by diagonalizing a single Dirac cone in random potentials built from the correlation $e^{-r^2/2\xi^2}$, in a periodic box 80 nm wide, with 50 samples for each $\xi$. Each sample had its box average removed and was rescaled to standard deviation $s$. In so small a box this shortens the effective correlation length, to about 16 nm for the nominal $\xi=20$ nm and 9.5 nm for the nominal $\xi=10$ nm. The number of levels within 0.020 eV of neutrality, divided by the local prediction for the same potentials, was $0.960\pm0.015$ for $\xi=20$ nm and $0.875\pm0.026$ for $\xi=10$ nm (standard errors). These are averages over the window. For $\xi=20$ nm the ratio at zero energy is nearly the same, and $C(0)$ falls to about 0.90 $\mu$F/cm$^2$. For $\xi=10$ nm the window ratio would give 0.82 $\mu$F/cm$^2$, but the ratio at zero energy is lower and depends on how the small box is treated. It is near 0.82, giving $C(0)\approx0.77$ $\mu$F/cm$^2$, when the box average is kept as a Gaussian variable, and near 0.65 within 0.005 eV of zero for samples with the average removed. The local formula is thus better than its control parameter suggests, but it overestimates in both cases.

The velocity enters as $v^{-2}$. With $s$ held fixed, a velocity 10\% higher lowers $C(0)$ to 0.78 $\mu$F/cm$^2$. Electron interactions can change the velocity near the Dirac point, so the value used should be one appropriate to energies of a few hundredths of an eV. When the velocity depends on $k$, the slope $d\varepsilon/dk$ and the ratio $\varepsilon/k$ differ. For $v(k)=v[1+a\ln(k_0/k)]$ with $a$ between 0.05 and 0.1, the slope at 0.04 eV reproduces $C(0)$ to about 2\%, while the ratio underestimates it by roughly 10 to 20\%.

As a rough guide, fluctuations of several hundredths of an eV belong to graphene on a disordered oxide; $s=0.050$ eV is a strong-disorder value. On hexagonal boron nitride they are typically much smaller, and at room temperature the thermal term of part (e) then dominates. The insulator of part (f) is in the range of a high-permittivity oxide. Among the corrections to $C(0)$ itself evaluated here, that of temperature is the largest, 36\% at 300 K; the velocity correction scales with the assumed change of $v$. Real fluctuations are not rigid, because the carriers screen the impurities and the screening changes with gate voltage, and this is not a small effect. Removing $C_i$ from the column total of part (f) by the series rule leaves an effective quantum capacitance of 0.75 $\mu$F/cm$^2$, 20\% below $C(0)$. For $\xi$ of 10 to 20 nm, the lateral Coulomb interaction in the local approximation lowers $d\langle n\rangle/d\mu$ at neutrality by roughly 10 to 15\% under the gate of part (f) and by up to 30\% in a weakly screening environment. Screening also makes $s$ shrink as $|\mu|$ grows, and impurities of one sign close to the sheet give a skewed distribution. The Gaussian of fixed width is therefore a model assumption, and Eq.~(\ref{eq:C}) is not a quantitative prediction for a real device. The numerical output follows this text.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Velocity: 1.00e+06 m/s
Dirac-point standard deviation s: 0.050 eV
hbar*v: 6.5821 eV angstrom
Velocity in atomic units: 0.45710
Mean |u|: 0.03989 eV
Mean density of states: 5.8622e-04 /(eV angstrom^2)
C at neutrality, formula: 0.9392 uF/cm2
C at neutrality, charge derivative: 0.9392 uF/cm2
C if s replaced mean |u| (wrong): 1.1771 uF/cm2
Doped test, mu: 0.070 eV
C at this mu, formula: 1.7343 uF/cm2
C at this mu, charge derivative: 1.7343 uF/cm2
Electron (= hole) puddle density: 9.184e+10 /cm2
Lattice check, bond: 1.42 angstrom, hopping: 3.090 eV
Lattice/cone state count up to 0.15 eV: 1.0007
kT at 300 K: 0.02585 eV
C at neutrality, 77 K: 0.9659 uF/cm2
C at neutrality, 300 K: 1.2755 uF/cm2
Relative rise at 300 K: 35.8 %
Relative rise at 30 K, quadrature: 0.4384 %
Relative rise at 30 K, leading order: 0.4397 %
hbar*v/(s*xi), xi = 20 nm: 0.658
hbar*v/(s*xi), xi = 10 nm: 1.316
Level count within 0.020 eV of neutrality, quantum/local:
  xi = 20 nm: 0.960 +/- 0.015 (standard error)
  xi = 10 nm: 0.875 +/- 0.026 (standard error)
Insulator: 10 nm, relative permittivity 15
Insulator capacitance: 1.3281 uF/cm2
Series total, uniform shift: 0.5502 uF/cm2
Series total, independent columns: 0.4794 uF/cm2
C at neutrality, velocity 10 % higher: 0.7762 uF/cm2
\end{verbatim}
